\section*{Scale length and gate overlap from subthreshold swings}

Three silicon nanowire transistors with all-around gates share one cross-section and differ in gate length. From their subthreshold swings at 400 K we infer two lengths: the scale length $\lambda$, over which the influence of source and drain decays along the wire, and the overlap $\Delta$, by which the channel is shorter than the gate.

\subsection*{Model}

The wire is undoped, and in subthreshold we neglect its mobile charge. The channel runs from $x=0$ to $x=L$, with $L=L_g-\Delta$ for a gate of length $L_g$. The potential $\phi$ on the wire axis is taken to obey
\begin{equation}
\frac{d^2\phi}{dx^2}=\frac{\phi-\phi_L}{\lambda^2},\qquad \phi_L=V_G-V_{FB},
\label{eq:ode}
\end{equation}
where $V_{FB}$ is a constant. Both ends are held at $V_{bi}>\phi_L$ when the drain voltage $V_{DS}$ is zero. The solution is then
\begin{equation}
\phi(x)=\phi_L+(V_{bi}-\phi_L)\,\frac{\cosh[(x-L/2)/\lambda]}{\cosh[L/(2\lambda)]}.
\label{eq:phi}
\end{equation}
Its minimum, the virtual cathode, lies at $x=L/2$. With $\alpha=L/(2\lambda)$,
\begin{equation}
\frac{d\phi_{\min}}{dV_G}=1-\frac{1}{\cosh\alpha}.
\label{eq:control}
\end{equation}

For the current we assume ballistic, nondegenerate electrons that cross the barrier without tunnelling or reflection. Each subband edge follows $-q\phi$, with an offset that does not depend on $V_G$. Integrating the difference of the source and drain Boltzmann factors over energies above the barrier gives
\begin{equation}
I=I_0(T)\,e^{q\phi_{\min}/kT}\left(1-e^{-qV_{DS}/kT}\right).
\label{eq:current}
\end{equation}
The last bracket vanishes at $V_{DS}=0$. The conductance $G=dI/dV_{DS}$ at that point is therefore proportional to $e^{q\phi_{\min}/kT}$, with $\phi_{\min}$ taken at zero drain voltage. We define the swing as $S=dV_G/d\log_{10}G$, so that
\begin{equation}
S=\frac{S_0}{1-1/\cosh\alpha},\qquad S_0=\frac{kT}{q}\ln 10 .
\label{eq:swing}
\end{equation}

\subsection*{Data}

The readings below were made up for this exercise and rounded as data are. Each swing has an independent standard error $\sigma_S=$ 0.5 mV per decade. The temperature, common to all three wires, has a standard error $\sigma_T=$ 2 K. Gate lengths are taken as free of error.

\begin{center}
\begin{tabular}{ccc}
Wire & $L_g$ (nm) & $S$ (mV per decade)\\
\hline
1 & 10 & 107.9\\
2 & 12 & 94.6\\
3 & 14 & 88.3
\end{tabular}
\end{center}

Wires 1 and 3 fix the two unknowns. Wire 2 is kept back as a check.

\subsection*{Inversion}

Solving (\ref{eq:swing}) for $\alpha$ turns each swing into a point on a straight line:
\begin{equation}
\alpha_i=\operatorname{arcosh}\frac{S_i}{S_i-S_0}=\frac{L_{g,i}-\Delta}{2\lambda}.
\label{eq:line}
\end{equation}
The slope of $\alpha$ against $L_g$ is $1/(2\lambda)$, and the line meets $\alpha=0$ at $L_g=\Delta$. Two points give
\begin{equation}
\lambda=\frac{L_{g,3}-L_{g,1}}{2D},\qquad \Delta=L_{g,1}-2\lambda\alpha_1,\qquad D=\alpha_3-\alpha_1 .
\label{eq:result}
\end{equation}

At 400 K, $S_0=$ 79.37 mV per decade. The readings yield $\alpha_1=$ 2.005 and $\alpha_3=$ 2.982, hence $\lambda=$ 2.05 nm and $\Delta=$ 1.78 nm. Under the 10 nm gate the channel is 8.2 nm long, and its virtual cathode follows a fraction $S_0/S_1=$ 0.74 of a change in gate voltage.

\subsection*{How the errors carry through}

Differentiate (\ref{eq:swing}) with respect to $\alpha$ and invert:
\begin{equation}
\frac{\partial\alpha}{\partial S}=-b,\qquad b=\frac{(\cosh\alpha-1)\tanh(\alpha/2)}{S_0}.
\label{eq:b}
\end{equation}
Since $\alpha$ depends on $S/S_0$ alone and $S_0\propto T$, a temperature error enters with the opposite sign. To first order,
\begin{equation}
\delta\alpha_i=-b_i\,\delta S_i+b_iS_i\,\frac{\delta T}{T}.
\label{eq:dalpha}
\end{equation}
From (\ref{eq:result}),
\begin{equation}
\delta\lambda=-\frac{\lambda}{D}(\delta\alpha_3-\delta\alpha_1),\qquad
\delta\Delta=\frac{2\lambda}{D}(\alpha_1\delta\alpha_3-\alpha_3\delta\alpha_1).
\label{eq:dpar}
\end{equation}
The swing errors are independent, so their contributions add in squares. The temperature error is shared, so its two contributions must be combined with their signs before squaring:
\begin{equation}
\sigma_\lambda^2=\frac{\lambda^2}{D^2}\left[(b_1^2+b_3^2)\sigma_S^2+(b_3S_3-b_1S_1)^2\frac{\sigma_T^2}{T^2}\right],
\label{eq:siglam}
\end{equation}
\begin{equation}
\sigma_\Delta^2=\frac{4\lambda^2}{D^2}\left[(\alpha_3^2b_1^2+\alpha_1^2b_3^2)\sigma_S^2+(\alpha_1b_3S_3-\alpha_3b_1S_1)^2\frac{\sigma_T^2}{T^2}\right].
\label{eq:sigdel}
\end{equation}
Here the temperature error is taken to be independent of the swing errors.

\begin{center}
\begin{tabular}{lcc}
Standard error from & in $\lambda$ (nm) & in $\Delta$ (nm)\\
\hline
swings & 0.11 & 0.46\\
temperature & 0.06 & 0.20\\
both & 0.13 & 0.50
\end{tabular}
\end{center}

The same error in $S$ moves $\alpha_3$ by 3.8 times as much as $\alpha_1$. The wire with the longer gate has the smaller excess $S-S_0$, and that excess carries the information on $\alpha$.

The result is $\lambda=$ 2.05 $\pm$ 0.13 nm and $\Delta=$ 1.8 $\pm$ 0.5 nm.

\subsection*{Check with the middle wire}

The gate of wire 2 is midway in length between the other two, so (\ref{eq:line}) requires $\alpha_2=(\alpha_1+\alpha_3)/2$. Inserted in (\ref{eq:swing}), this predicts 95.0 mV per decade. The swing errors of wires 1 and 3 give the prediction a standard error
\begin{equation}
\sigma_{\mathrm{pred}}=\frac{\sigma_S\sqrt{b_1^2+b_3^2}}{2b_2},
\label{eq:pred}
\end{equation}
which is 0.5 mV per decade. The reading differs from the prediction by 0.4 mV per decade. This is less than the combined standard error of prediction and reading, 0.7 mV per decade, so wire 2 does not contradict the straight line.

\subsection*{The exponential shortcut}

Replacing $\cosh\alpha$ by $e^{\alpha}/2$ turns (\ref{eq:swing}) into $S\approx S_0/(1-2e^{-\alpha})$. Inverting this form returns, in place of $\alpha$,
\begin{equation}
\alpha'=\ln\frac{2S}{S-S_0}=\ln(2\cosh\alpha)=\alpha+\ln\left(1+e^{-2\alpha}\right).
\label{eq:short}
\end{equation}
The added term is positive and falls with $\alpha$. It therefore reduces $\alpha_3-\alpha_1$ and raises the inferred $\lambda$, here by 0.03 nm, which is less than $\sigma_\lambda$.

\subsection*{Choosing the second gate length}

Keep wire 1 and let the second wire have a free value $\alpha>\alpha_1$. The swing errors alone then give
\begin{equation}
\frac{\sigma_\lambda}{\lambda}=\frac{\sigma_S}{S_0}\,\frac{\sqrt{f(\alpha_1)^2+f(\alpha)^2}}{\alpha-\alpha_1},\qquad f(\alpha)=(\cosh\alpha-1)\tanh\frac{\alpha}{2}.
\label{eq:design}
\end{equation}
This diverges as $\alpha\to\alpha_1$, where the two wires become alike. It also diverges as $\alpha\to\infty$, where $f$ grows as $e^{\alpha}/2$. With the inferred parameters, a numerical search puts the minimum at a gate length of 13.6 nm. A second gate of 20 nm would give a swing contribution to $\sigma_\lambda$ of 0.22 nm, compared with 0.11 nm for the 14 nm gate used here.